# Transmission length in one, two and three dimensions for isotropic scattering: a program that tests the result

```python
"""
Result under test: carriers of speed v, scattered isotropically at rate 1/tau,
cross a conductor of length L with transmission
    T = lam / (L + 2 w tau),   lam = 2 v tau <c^2>/<|c|>,
where c = v_x/v and w is the mean forward velocity of emerging carriers.
lam/(v tau) is 2, pi/2, 4/3 in one, two, three dimensions.
T = lam/(lam+L) is exact in one dimension and an upper bound in two and three.
Model lengths are in units of v*tau; device quantities are in SI inside the code.
Two independent roads are used: random flights, and the adding of thin slabs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import eigh_tridiagonal

LAM = {1: 2.0, 2: np.pi / 2, 3: 4.0 / 3.0}


def half_directions(dim, count):
    """Forward angles, cosines and weights; the weights sum to one half."""
    if dim == 1:
        return np.array([0.0]), np.array([1.0]), np.array([0.5])
    node, weight = np.polynomial.legendre.leggauss(count)
    node, weight = (node + 1) / 2, weight / 2
    if dim == 2:
        angle = node * np.pi / 2
        return angle, np.cos(angle), weight / 2
    return np.arccos(node), node, weight / 2


def slab(dim, length, count=32, forward=0.0, doublings=20):
    """Transmission, mean emerging cosine, cosines, emerging occupation.
    forward is the mean cosine of the scattering angle (nonzero: 2D only).
    length is in units of v times the total scattering time."""
    angle, cosine, weight = half_directions(dim, count)
    size = len(cosine)
    same = np.ones((size, size))
    opposite = np.ones((size, size))
    if forward:
        assert dim == 2

        def kernel(turn):
            return (1 - forward**2) / (1 + forward**2 - 2 * forward * np.cos(turn))
        a, b = angle[:, None], angle[None, :]
        same = (kernel(a - b) + kernel(a + b)) / 2
        opposite = (kernel(a - np.pi + b) + kernel(a + np.pi - b)) / 2
    unit = np.eye(size)
    keep, turn_back = same * weight, opposite * weight
    loss = np.block([[unit - keep, -turn_back], [-turn_back, unit - keep]])
    step = length / 2**doublings
    drift = np.diag(np.tile(cosine, 2) / step)
    scatter = np.linalg.solve(drift + loss / 2, drift - loss / 2)
    trans, refl = scatter[:size, :size], scatter[:size, size:]
    for _ in range(doublings):
        inner = np.linalg.solve(unit - refl @ refl, trans)
        trans, refl = trans @ inner, refl + trans @ refl @ inner
    emerging = trans.sum(axis=1)
    # equal occupation in both contacts must give equal occupation everywhere
    assert np.max(np.abs(emerging + refl.sum(axis=1) - 1)) < 1e-5
    flux = np.sum(weight * cosine * emerging)
    total = flux / np.sum(weight * cosine)
    mean_cosine = np.sum(weight * cosine**2 * emerging) / flux
    return total, mean_cosine, cosine, emerging


def random_flights(dim, length, number, rng):
    """Direct simulation: transmitted fraction and mean emerging cosine."""
    draw = rng.random(number)
    if dim == 1:
        cosine = np.ones(number)
    elif dim == 2:
        cosine = np.sqrt(1 - (2 * draw - 1)**2)
    else:
        cosine = np.sqrt(draw)
    position = np.zeros(number)
    passed, cosine_sum = 0, 0.0
    while position.size:
        position = position + cosine * rng.exponential(size=position.size)
        out = position > length
        passed += np.count_nonzero(out)
        cosine_sum += cosine[out].sum()
        position = position[(position > 0) & ~out]
        draw = rng.random(position.size)
        if dim == 1:
            cosine = np.where(draw < 0.5, -1.0, 1.0)
        elif dim == 2:
            cosine = np.cos(2 * np.pi * draw)
        else:
            cosine = 2 * draw - 1
    return passed / number, cosine_sum / passed


# ---------- model tests ----------
rng = np.random.default_rng(12345)
walkers, test_length = 1_000_000, 2.0
print("MODEL: lengths in units of v*tau")
for dim in (1, 2, 3):
    lam = LAM[dim]
    _, cosine, weight = half_directions(dim, 32)
    mean_abs, mean_square = 2 * np.sum(weight * cosine), 2 * np.sum(weight * cosine**2)
    t20, t40 = slab(dim, 20.0)[0], slab(dim, 40.0)[0]
    slope_lam = 20.0 / (1 / t40 - 1 / t20)
    assert abs(slope_lam - lam) < 2e-4
    offset = lam / t40 - 40.0
    t_slab, w_slab, _, _ = slab(dim, test_length)
    t_walk, w_walk = random_flights(dim, test_length, walkers, rng)
    sigma = np.sqrt(t_walk * (1 - t_walk) / walkers)
    assert abs(t_walk - t_slab) < 5 * sigma
    assert abs(t_walk - lam / (test_length + 2 * w_walk)) < 5 * sigma
    short = 1e-3
    short_slope = (1 - slab(dim, short)[0]) / short
    assert abs(short_slope - {1: 0.5, 2: np.pi / 4, 3: 1.0}[dim]) < 0.02
    worst, worst_length = 0.0, 0.0
    for length in np.geomspace(0.05, 20, 25):
        t, w, cosine, emerging = slab(dim, length, count=24)
        simple = lam / (lam + length)
        assert abs(t - lam / (length + 2 * w)) < 1e-5
        assert lam / (length + 2) - 1e-6 <= t <= simple + 1e-6
        if dim == 1:
            assert abs(t - simple) < 1e-6
        else:
            assert np.all(np.diff(emerging[np.argsort(cosine)]) > -1e-9)
            if simple / t - 1 > worst:
                worst, worst_length = simple / t - 1, length
    print(f"{dim}D <|c|>, <c^2>: {mean_abs:.5f}, {mean_square:.5f}")
    print(f"{dim}D lambda from long slabs, formula: {slope_lam:.5f}, {lam:.5f}")
    print(f"{dim}D offset 2w*tau at L=40: {offset:.4f}")
    print(f"{dim}D L=2: T slab, walk, simple: {t_slab:.5f}, {t_walk:.5f}, "
          f"{lam / (lam + test_length):.5f}")
    print(f"{dim}D L=2: w/v slab, walk: {w_slab:.4f}, {w_walk:.4f}; "
          f"walk error of T {sigma:.5f}")
    print(f"{dim}D (1-T)/L at L=0.001, and 1/lambda: {short_slope:.4f}, {1 / lam:.4f}")
    if dim > 1:
        print(f"{dim}D largest excess of simple T: {100 * worst:.2f} % "
              f"near L={worst_length:.2f}")

# ---------- InGaAs channel, rough typical inputs ----------
e, hbar, h, kB, me = const.e, const.hbar, const.h, const.k, const.m_e
density, mobility, mass_ratio = 1.5e16, 3.0, 0.043
temperature, warm_temperature, warm_mobility = 15.0, 300.0, 1.0
mass = mass_ratio * me
k_fermi = np.sqrt(2 * np.pi * density)
v_fermi = hbar * k_fermi / mass
tau = mobility * mass / e
free_path = v_fermi * tau
lam_device = np.pi / 2 * free_path
fermi_ev = (hbar * k_fermi)**2 / (2 * mass) / e
ballistic_g = 2 * e**2 / h * k_fermi / np.pi
drude_sigma = density * e * mobility
print("DEVICE: InGaAs quantum-well channel, rough inputs")
print(f"density {density * 1e-4:.2e} cm^-2, mobility {mobility * 1e4:.0f} cm2/Vs")
print(f"mass {mass_ratio:.3f} m_e, temperature {temperature:.0f} K")
print(f"k_F {k_fermi * 1e-9:.4f} 1/nm, Fermi energy {fermi_ev * 1e3:.1f} meV")
print(f"v_F {v_fermi * 100:.3e} cm/s, tau {tau * 1e12:.3f} ps")
print(f"v*tau {free_path * 1e9:.1f} nm, lambda {lam_device * 1e9:.1f} nm")
print(f"ballistic resistance x width {1e6 / ballistic_g:.1f} ohm um")


def thermal_conductance(kelvin, mu_value, length):
    """Conductance per width with a parabolic band and energy-independent tau."""
    kt = kB * kelvin / e
    chemical = fermi_ev + kt * np.log1p(-np.exp(-fermi_ev / kt))
    energy = np.linspace(0, fermi_ev + 40 * kt, 40001)
    window = 1 / (4 * kt * np.cosh((energy - chemical) / (2 * kt))**2)
    root = np.sqrt(energy / fermi_ev)
    lam_energy = lam_device * mu_value / mobility * root
    return ballistic_g * trapezoid(window * root * lam_energy / (lam_energy + length), energy)


# in a very long channel the energy average must return the Drude conductivity
assert abs(thermal_conductance(300.0, mobility, 1.0) / drude_sigma - 1) < 1e-4
forward = 0.8
for length in (100e-9, 1000e-9):
    simple = lam_device / (lam_device + length)
    resistance = 1 / (ballistic_g * simple)
    assert abs(resistance / (1 / ballistic_g + length / drude_sigma) - 1) < 1e-9
    reduced = length / free_path
    full = slab(2, reduced)[0]
    shift = slab(2, reduced, count=64)[0] - full
    peaked, peaked_w, _, _ = slab(2, reduced / (1 - forward), count=64, forward=forward)
    assert abs(peaked - LAM[2] / (reduced + 2 * peaked_w)) < 1e-5
    assert abs(shift) < 1e-4
    cold = thermal_conductance(temperature, mobility, length) / (ballistic_g * simple) - 1
    spread = thermal_conductance(warm_temperature, mobility, length) / (ballistic_g * simple) - 1
    warm = thermal_conductance(warm_temperature, warm_mobility, length)
    name = f"L={length * 1e9:.0f} nm"
    print(f"{name}: T simple {simple:.4f}, full {full:.4f}, angle-mesh shift {shift:.1e}")
    print(f"{name}: Drude part {1e6 * length / drude_sigma:.1f}, "
          f"total {1e6 * resistance:.1f} ohm um")
    print(f"{name}: full-angle resistance {1e6 / (ballistic_g * full):.1f} ohm um")
    print(f"{name}: T, forward-peaked (mean cosine {forward}), same mobility {peaked:.4f}")
    print(f"{name}: thermal change of G: 15 K {100 * cold:.3f} %, 300 K {100 * spread:.2f} %")
    print(f"{name}: 300 K, {warm_mobility * 1e4:.0f} cm2/Vs: {1e6 / warm:.1f} ohm um")

# nonparabolic band E(1+alpha E) = hbar^2 k^2/(2m), at fixed density and mobility
alpha = 1.2


def band_ev(k):
    parabolic = (hbar * k)**2 / (2 * mass) / e
    return (np.sqrt(1 + 4 * alpha * parabolic) - 1) / (2 * alpha)


dk = 1e-4 * k_fermi
energy_slope = (band_ev(k_fermi + dk) - band_ev(k_fermi - dk)) / (2 * dk)
v_band = energy_slope * e / hbar
states_per_ev = k_fermi / np.pi / energy_slope
diffusion = density * mobility / states_per_ev
lam_band = np.pi * diffusion / v_band
assert abs(lam_band / lam_device - 1) < 1e-6
print(f"nonparabolicity {alpha} 1/eV: v_F change {100 * (v_band / v_fermi - 1):.1f} %, "
      f"lambda {lam_band * 1e9:.1f} nm")


def subband_gap(points, well=10e-9, barrier=0.5, box=40e-9):
    """Gap in eV of a finite square well with one constant mass."""
    step = box / points
    place = (np.arange(points) + 0.5) * step - box / 2
    hop = hbar**2 / (2 * mass * step**2) / e
    diagonal = 2 * hop + np.where(np.abs(place) > well / 2, barrier, 0.0)
    levels = eigh_tridiagonal(diagonal, -hop * np.ones(points - 1),
                              eigvals_only=True, select="i", select_range=(0, 1))
    return levels[1] - levels[0]


gap, finer_gap = subband_gap(800), subband_gap(1600)
assert abs(finer_gap - gap) < 1e-3 and finer_gap > fermi_ev
print(f"subband gap (10 nm well, 0.5 eV barrier) {finer_gap * 1e3:.1f} meV, "
      f"mesh shift {(finer_gap - gap) * 1e3:.3f} meV")
phonon_ev = 0.034
occupation = [1 / np.expm1(phonon_ev * e / (kB * t)) for t in (temperature, warm_temperature)]
print(f"optical phonon {phonon_ev * 1e3:.0f} meV: occupation 15 K {occupation[0]:.1e}, "
      f"300 K {occupation[1]:.2f}")
print(f"interference correction scale 1/(pi k_F v tau): "
      f"{100 / (np.pi * k_fermi * free_path):.2f} %")
drain_bias = 0.5
print(f"drain bias {drain_bias} V over Fermi energy: {drain_bias / fermi_ev:.1f}")
print("finished without a failed check")
```

Output:

```
MODEL: lengths in units of v*tau
1D <|c|>, <c^2>: 1.00000, 1.00000
1D lambda from long slabs, formula: 2.00000, 2.00000
1D offset 2w*tau at L=40: 2.0000
1D L=2: T slab, walk, simple: 0.50000, 0.50005, 0.50000
1D L=2: w/v slab, walk: 1.0000, 1.0000; walk error of T 0.00050
1D (1-T)/L at L=0.001, and 1/lambda: 0.4998, 0.5000
2D <|c|>, <c^2>: 0.63662, 0.50000
2D lambda from long slabs, formula: 1.57080, 1.57080
2D offset 2w*tau at L=40: 1.6366
2D L=2: T slab, walk, simple: 0.43218, 0.43190, 0.43990
2D L=2: w/v slab, walk: 0.8173, 0.8174; walk error of T 0.00050
2D (1-T)/L at L=0.001, and 1/lambda: 0.7834, 0.6366
2D largest excess of simple T: 2.25 % near L=0.78
3D <|c|>, <c^2>: 0.50000, 0.33333
3D lambda from long slabs, formula: 1.33333, 1.33333
3D offset 2w*tau at L=40: 1.4209
3D L=2: T slab, walk, simple: 0.39006, 0.39005, 0.40000
3D L=2: w/v slab, walk: 0.7091, 0.7088; walk error of T 0.00049
3D (1-T)/L at L=0.001, and 1/lambda: 0.9962, 0.7500
3D largest excess of simple T: 3.36 % near L=0.78
DEVICE: InGaAs quantum-well channel, rough inputs
density 1.50e+12 cm^-2, mobility 30000 cm2/Vs
mass 0.043 m_e, temperature 15 K
k_F 0.3070 1/nm, Fermi energy 83.5 meV
v_F 8.265e+07 cm/s, tau 0.733 ps
v*tau 606.2 nm, lambda 952.2 nm
ballistic resistance x width 132.1 ohm um
L=100 nm: T simple 0.9050, full 0.8928, angle-mesh shift -1.1e-09
L=100 nm: Drude part 13.9, total 145.9 ohm um
L=100 nm: full-angle resistance 147.9 ohm um
L=100 nm: T, forward-peaked (mean cosine 0.8), same mobility 0.8833
L=100 nm: thermal change of G: 15 K -0.011 %, 300 K -5.32 %
L=100 nm: 300 K, 10000 cm2/Vs: 183.0 ohm um
L=1000 nm: T simple 0.4878, full 0.4785, angle-mesh shift -2.0e-11
L=1000 nm: Drude part 138.7, total 270.8 ohm um
L=1000 nm: full-angle resistance 276.0 ohm um
L=1000 nm: T, forward-peaked (mean cosine 0.8), same mobility 0.4773
L=1000 nm: thermal change of G: 15 K -0.010 %, 300 K -3.98 %
L=1000 nm: 300 K, 10000 cm2/Vs: 561.0 ohm um
nonparabolicity 1.2 1/eV: v_F change -15.5 %, lambda 952.2 nm
subband gap (10 nm well, 0.5 eV barrier) 156.2 meV, mesh shift 0.011 meV
optical phonon 34 meV: occupation 15 K 3.8e-12, 300 K 0.37
interference correction scale 1/(pi k_F v tau): 0.17 %
drain bias 0.5 V over Fermi energy: 6.0
finished without a failed check
```
